# Lifetime Broadening of the Franz-Keldysh Spectrum Needs the Retarded Airy Function

**A cosine**

Let a spectrum contain the oscillation $\cos kx$, with $k>0$. Lifetime broadening averages it with a Lorentzian of half-width $g$:

$$\int_{-\infty}^{\infty}\cos[k(x-y)]\,\frac{g/\pi}{y^2+g^2}\,dy=e^{-kg}\cos kx .$$

The sine part of the integrand is odd in $y$ and drops out, and the Fourier transform of the Lorentzian is $e^{-kg}$. Giving $x$ an imaginary part and taking the real part yields instead

$$\operatorname{Re}\cos[k(x-ig)]=\cosh(kg)\cos kx .$$

The average damps the oscillation; the substitution amplifies it. A cosine contains $e^{ikx}$ and $e^{-ikx}$, and any imaginary shift that damps one makes the other grow. The substitution fails in the same way for the Franz-Keldysh spectrum.

**The counter-example**

Let $E$ be the photon energy, $E_g$ the direct gap, $\mu$ the reduced electron-hole mass and $F$ a uniform field. Define

$$\hbar\theta=\left(\frac{e^2F^2\hbar^2}{2\mu}\right)^{1/3},\quad \ell=\frac{\hbar\theta}{eF},\quad x=\frac{E_g-E}{\hbar\theta},\quad g=\frac{\Gamma}{\hbar\theta}.$$

Here $\Gamma$ is the half-width at half maximum, so the optical coherence decays as $e^{-\Gamma t/\hbar}$. For parabolic bands without Coulomb attraction the unbroadened absorption is proportional, apart from a slow optical factor, to

$$f(x)=\mathrm{Ai}'(x)^2-x\,\mathrm{Ai}(x)^2 .$$

This is derived below. Since $\mathrm{Ai}''=x\mathrm{Ai}$,

$$f'=2x\mathrm{Ai}\mathrm{Ai}'-\mathrm{Ai}^2-2x\mathrm{Ai}\mathrm{Ai}'=-\mathrm{Ai}^2 .$$

So $f$ never increases, and it tends to zero as $x\to+\infty$. It is therefore positive, and so is each of its Lorentzian averages.

Replacing $E$ by $E+i\Gamma$ replaces $x$ by $w=x-ig$. For large $|w|$ away from the negative axis, $\mathrm{Ai}^2\simeq e^{-4w^{3/2}/3}/(4\pi\sqrt w)$. Integrating $f'=-\mathrm{Ai}^2$ to leading order gives

$$f(w)\simeq\frac{e^{-4w^{3/2}/3}}{8\pi w}.$$

At $w=3-i$, $w^{3/2}=4.98-2.61i$. The modulus of $f$ is about $1.6\times10^{-5}$ and its phase is $3.48+0.32=3.80$ radians, whose cosine is $-0.79$. The estimate is $\operatorname{Re}f\approx-1.3\times10^{-5}$; the Airy functions themselves give $-1.2\times10^{-5}$. The substitution predicts negative absorption where the Lorentzian average must be positive. That average is $0.091$.

**The correct statement**

Let $\Gamma>0$ be independent of energy, and hold the slow optical factor fixed during broadening. With $C=\mathrm{Bi}+i\mathrm{Ai}$, the Lorentzian average of $f$ is

$$\boxed{\operatorname{Im}\Phi(x-ig),\qquad \Phi(w)=\mathrm{Ai}'(w)C'(w)-w\,\mathrm{Ai}(w)C(w)}$$

What is needed is the retarded function, not one particular notation for it. An equivalent form is $C(w)=2e^{i\pi/6}\mathrm{Ai}(e^{2\pi i/3}w)$. Both sides solve Airy's equation, because $(e^{2\pi i/3})^3=1$, and they agree in value and slope at $w=0$, where $\mathrm{Bi}=\sqrt3\,\mathrm{Ai}$ and $\mathrm{Bi}'=-\sqrt3\,\mathrm{Ai}'$. Direct numerical convolution of $f$ serves as well.

**Proof**

*Broadening as a Green function.* Absorption creates the electron and hole at the same point. If the relative motion has eigenstates $\psi_n$ with energies $E_n$, the joint density per spin is

$$J(E)=\sum_n|\psi_n(0)|^2\,\delta(E-E_g-E_n),$$

the sum standing for an integral when the spectrum is continuous. Lorentzian broadening replaces each delta function by

$$\frac{\Gamma/\pi}{(E-E_g-E_n)^2+\Gamma^2}=-\frac1\pi\operatorname{Im}\frac{1}{E-E_g-E_n+i\Gamma}.$$

Hence $J_\Gamma=-\operatorname{Im}G(\mathbf r\to0,0)/\pi$, where $G$ is the Green function at energy $E-E_g+i\Gamma$. The limit may be taken inside the energy integral. By the Cauchy-Schwarz inequality the spectral density between $\mathbf r$ and $0$ is bounded by the local densities at the two points, which grow as the square root of energy, and the Lorentzian makes that integrable.

*The equation.* Measure energy in $\hbar\theta=\hbar^2/(2\mu\ell^2)$ and length in $\ell$. With $z$ along the field axis, the Hamiltonian is $-\nabla^2+z$ and the complex energy is $-w$, so

$$(\nabla^2-z-w)G=\delta^3(\mathbf r).$$

The solution is

$$G=\frac{D}{4r},\quad D=\mathrm{Ai}'(a)C(b)-\mathrm{Ai}(a)C'(b),\quad a=w+\frac{z+r}{2},\quad b=w+\frac{z-r}{2}.$$

*Verification for $r>0$.* Put $c=z/r$ and $K=\mathrm{Ai}(a)C(b)$, so that $D=K_a-K_b$, subscripts denoting derivatives. The gradients of $a$ and $b$ are orthogonal, with squares $(1+c)/2$ and $(1-c)/2$; also $\nabla^2a=1/r$ and $\nabla^2b=-1/r$. From $\nabla^2(D/r)=\nabla^2D/r-2\,\hat{\mathbf r}\cdot\nabla D/r^2$,

$$r\nabla^2\frac Dr=\frac{1+c}{2}D_{aa}+\frac{1-c}{2}D_{bb}+\frac{D_a-D_b}{r}-\frac{(1+c)D_a-(1-c)D_b}{r}.$$

The last two terms add to $-c(D_a+D_b)/r$. Airy's equation gives $K_{aa}=aK$ and $K_{bb}=bK$, hence

$$D_a=aK-K_{ab},\qquad D_b=K_{ab}-bK,$$
$$D_{aa}=K+aD,\qquad D_{bb}=-K+bD .$$

So $D_a+D_b=(a-b)K=rK$, and

$$r\nabla^2\frac Dr=\left[\frac{1+c}{2}a+\frac{1-c}{2}b\right]D+cK-cK .$$

The bracket equals $w+r[(1+c)^2-(1-c)^2]/4=w+rc=w+z$, as required.

*Source and local value.* At $r=0$, $a=b=w$. The Wronskian $\mathrm{Ai}\,C'-\mathrm{Ai}'C=1/\pi$ gives $D=-1/\pi$, and the derivatives there are $D_a=-\Phi$ and $D_b=\Phi$. To first order in $r$,

$$D=-\frac1\pi-\Phi\frac{z+r}{2}+\Phi\frac{z-r}{2}=-\frac1\pi-\Phi r,\qquad G=-\frac1{4\pi r}-\frac{\Phi}{4}.$$

The first term of $G$ produces the unit source and is real.

*Choice of solution.* Towards $+z$, $\mathrm{Ai}(a)$ decays. Towards $-z$, put $b=-(s+ig)$ with $s$ large. Then $C$ is proportional to $(s+ig)^{-1/4}\exp[\tfrac{2i}{3}(s+ig)^{3/2}]$, whose modulus falls as $e^{-g\sqrt s}$. Thus $G$ is square-integrable. A second such solution would differ from it by a normalizable eigenfunction of a self-adjoint Hamiltonian with complex energy, which does not exist.

Restoring units,

$$J_\Gamma=\frac{\operatorname{Im}\Phi(w)}{4\pi\,\hbar\theta\,\ell^3}.$$

At $g=0$ the $\mathrm{Bi}$ terms are real and $\operatorname{Im}\Phi=f$. This gives the unbroadened spectrum and completes the proof.

**What the substitution loses**

Write $\Phi=R+if$ with $R=\mathrm{Ai}'\mathrm{Bi}'-w\mathrm{Ai}\mathrm{Bi}$. Both $R$ and $f$ are real on the real axis. At complex $w$,

$$\operatorname{Im}\Phi(w)=\operatorname{Re}f(w)+\operatorname{Im}R(w).$$

The same differentiation as for $f$ gives $R'=-\mathrm{Ai}\mathrm{Bi}$, so for small $g$

$$\operatorname{Im}R(x-ig)\simeq g\,\mathrm{Ai}(x)\mathrm{Bi}(x),\qquad \operatorname{Re}f(x-ig)\simeq f-\tfrac12g^2f''.$$

The substitution misses the whole first-order effect. Moreover, conjugating $w$ reverses the sign of $\operatorname{Im}R$ but not of $\operatorname{Re}f$, so

$$\operatorname{Re}f(x-ig)=\tfrac12\left[\operatorname{Im}\Phi(x-ig)+\operatorname{Im}\Phi(x+ig)\right].$$

It averages a decaying coherence with the continuation to $-\Gamma$, a growing one.

*Above the gap.* Put $s=-x\gg1$. Then $\mathrm{Ai}^2(-s)\simeq[1+\sin(\tfrac43s^{3/2})]/(2\pi\sqrt s)$, and integrating $df/ds=\mathrm{Ai}^2(-s)$ gives

$$f\simeq\frac{\sqrt s}{\pi}-\frac{\cos(\tfrac43s^{3/2})}{4\pi s}.$$

The constant of integration is zero: in $f=\mathrm{Ai}'(-s)^2+s\,\mathrm{Ai}(-s)^2$ the leading terms are a squared cosine and a squared sine, each times $\sqrt s/\pi$, and the corrections vanish as $s\to\infty$.

For $g\ll s$ the shift $s\to s+ig$ gives the phase an imaginary part $2g\sqrt s$, to leading order. The function $C$ contains only $e^{+2is^{3/2}/3}$, so its products with $\mathrm{Ai}$ contain a smooth term and $e^{+4is^{3/2}/3}$, but not $e^{-4is^{3/2}/3}$. In the retarded function the cosine therefore comes from $e^{+4is^{3/2}/3}$ alone and is damped by $e^{-2g\sqrt s}$. In $\operatorname{Re}f$ its envelope grows as $\cosh(2g\sqrt s)$. At $s=12$, $g=0.3$ the two factors are $0.125$ and $4.06$.

*Zero field.* Here the simple replacement is right. The Green function is $-e^{-\sqrt W r}/(4\pi r)$, now in ordinary length units, with $W=-(2\mu/\hbar^2)(E-E_g+i\Gamma)$. Its regular part at the origin is $\sqrt W/(4\pi)$. Since $\sqrt{-(u+iv)}=-i\sqrt{u+iv}$ for $v>0$, the broadened density is proportional to $\operatorname{Re}\sqrt{E-E_g+i\Gamma}$. The square root already is the retarded function, up to a factor. At finite field, $f$ is a difference of retarded and advanced functions.

*Weak field.* As $F\to0$ at fixed $E$ and $\Gamma$, $|w|$ grows while its argument stays fixed. The exponential form of $f(w)$ vanishes if $|\arg w|<60^\circ$ and diverges if $|\arg w|>60^\circ$. The boundary is $\Gamma/(E_g-E)=\sqrt3$, or $E=E_g-\Gamma/\sqrt3$. Where $f(w)$ diverges, its real part changes sign repeatedly as $F$ falls, except at $|\arg w|=120^\circ$: there the exponent is real, and for large $|w|$ the real part stays negative. On neither side does the substitution recover the zero-field spectrum.

**A modulator at 1550 nm**

Take rough typical values for germanium-rich GeSi: $E_g=0.82$ eV, $\Gamma=6$ meV ($\hbar/\Gamma=110$ fs), electron mass $0.040$, heavy-hole mass $0.33$ and light-hole mass $0.043$, in free-electron masses $m_0$. The field is 50 kV/cm. The photon energy is $0.7999$ eV, 20.1 meV below the gap.

| Transition | $\hbar\theta$ (meV) | $\ell$ (nm) | $x$ | $g$ | $f(x)$ | $\operatorname{Im}\Phi$ | $\operatorname{Re}f(w)$ |
|---|---|---|---|---|---|---|---|
| Heavy hole | 29.9 | 5.98 | 0.673 | 0.201 | 0.0159 | 0.0517 | 0.0143 |
| Light hole | 35.8 | 7.16 | 0.561 | 0.1675 | 0.02065 | 0.0518 | 0.0193 |

For a vector potential of amplitude $A_0$, the golden rule gives the transition rate per volume $(2\pi/\hbar)(eA_0/2m_0)^2|p|^2J$, where $J$ now includes both spins. The intensity is $nc\varepsilon_0\omega^2A_0^2/2$. Absorbed power divided by intensity is

$$\alpha=\frac{\pi e^2\hbar|p|^2}{nc\varepsilon_0m_0^2E}\,J,\qquad |p|^2=\frac{m_0E_P}{6}.$$

Here $|p|^2$ is the squared momentum matrix element averaged over directions. If $P$ is the matrix element between the $s$-like conduction state and one $p$-like valence state, then $E_P=2P^2/m_0$, and the average is $P^2/3=m_0E_P/6$ for either hole band. With refractive index $n=4.2$ and momentum matrix energy $E_P=26$ eV the prefactor is $0.0283$ eV nm². Counting both spins, the heavy-hole density is $0.0517/(2\pi\times0.0299\times5.98^3)=1.29\times10^{-3}$ eV⁻¹nm⁻³, and the light-hole density is $0.63\times10^{-3}$. Their sum gives $\alpha=5.42\times10^{-5}$ nm⁻¹, or 542 cm⁻¹.

The broadened root gives 393 cm⁻¹ at zero field, so the field adds about 150 cm⁻¹. Over 40 µm with full optical overlap, the loss $4.34\,\alpha L$ is 6.8 dB off and 9.4 dB on.

The substitution gives 167 cm⁻¹ with the field on, below even the unbroadened 183 cm⁻¹. Set against the correct zero-field value, it would make the field reduce the absorption. Its own weak-field limit is no remedy: this photon energy lies below the boundary at $0.8165$ eV, so that limit is zero.

At 50 meV above the gap, with $\Gamma$ fixed, the zero-field value is 3862 cm⁻¹, and the weak-field failure is plain:

| Field (kV/cm) | Retarded (cm⁻¹) | Substitution (cm⁻¹) |
|---|---|---|
| 50 | 4039 | 4229 |
| 10 | 3865 | 3976 |
| 5 | 3863 | 6760 |
| 2 | 3862 | $2.5\times10^6$ |

The growth exponent is $2g\sqrt s=2\Gamma\sqrt{E-E_g}/(\hbar\theta)^{3/2}$, which varies as $1/F$. For heavy holes at 2 kV/cm, $\hbar\theta=3.5$ meV and the exponent is 13. The amplified oscillation is then about a thousand times the smooth term.

**How far the numbers carry over**

Device lengths of tens of micrometres and fields of tens of kV/cm are realistic; 50 kV/cm is about half a rough breakdown field of 100 kV/cm. The computed ratio of field-induced change to off-state absorption is 0.38. It depends strongly on the assumption of a constant $\Gamma$: 51% of the off-state tail comes from states more than 100 meV above the gap, and about 18% from states more than 1 eV above it, where neither parabolic bands nor a fixed optical factor hold. A Gaussian of the same full width gives 194 cm⁻¹ on and 0.02 cm⁻¹ off. The absolute off-state loss, and with it the ratio 0.38 and the on-off contrast in dB, is therefore a property of the Lorentzian model, not a device prediction.

The substitution's 167 cm⁻¹ lies nearer the Gaussian result, but it is no approximation to it. To leading order a Gaussian of variance $\sigma^2$ adds $\tfrac12\sigma^2f''$, here positive, while the substitution subtracts $\tfrac12g^2f''$. The shifts from 183 cm⁻¹ are $+12$ and $-16$ cm⁻¹.

Coulomb attraction is also large. With relative permittivity 16.2, numerical integration of the first-order correction $\int GVG$ raises the on-state absorption by 67% and the off-state absorption by 55%. Summing all bound and continuum states at zero field gives 97%, so first order is insufficient; the on-state 67% is likewise only the leading term, and the full correction is well above it. Warming by 20 K, at a rough gap slope of $-0.4$ meV/K with all else fixed, gives 709 cm⁻¹ on and 497 cm⁻¹ off. Lowering the heavy-hole mass to $0.21\,m_0$ in all directions, which also lowers the density of states, gives 514 and 369 cm⁻¹; true anisotropy would need separate masses along and across the field. The direction-averaged $|p|^2$ also ignores the dependence on light polarisation relative to the field, and both hole bands are given one gap, whereas GeSi grown on silicon is usually strained and its heavy- and light-hole edges are split. Indirect absorption, roughly 50 cm⁻¹, would add about 13% to the off-state value. These effects change the size of the absorption; they do not make $\operatorname{Re}f(x-ig)$ a Lorentzian average.
